# Doping-induced core-level shifts and the chemical potential: verification in Python

```python
"""
Doping-induced core-level shifts, counted from the Fermi level:
    dE_i = d(mu) + K_i d(q_i) + d(V_i) - d(R_i)
mu: chemical potential; q_i: charge of site i in units of e; K_i: core-valence
Coulomb integral; V_i: potential energy of a positive hole due to other sites;
R_i: relaxation energy. Equal shifts of two spectators give d(mu) only if the
other terms add up to zero or to a common potential absorbed in the energy zero.
Energies in eV, lengths in angstrom. Lattice potentials have zero cell mean.
"""
from functools import lru_cache
from itertools import combinations, product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, quad_vec, dblquad
from scipy.optimize import brentq
from scipy.special import erfc, expit
from pyscf import gto, scf

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10      # eV angstrom
KB = const.k / const.e
HARTREE = const.physical_constants["Hartree energy in eV"][0]

# ---------- interacting cluster: total energies against the four terms -------
metal = np.array([[0, 0, 0], [3.9, 0, 0], [4.0, 3.8, 0], [-0.1, 4.1, 0]])
donors = metal + np.array([1.95, 1.95, 1.95])
hop_cluster, u_cluster, k_cluster = 2.0, 8.0, 12.0
cores = {"anion": np.array([1.95, 0, 0]),
         "spectator": np.array([1.95, 1.95, -1.95]),
         "metal": metal[0]}


def inverse_distance(p, q):
    r = np.linalg.norm(p[:, None, :] - q[None, :, :], axis=2)
    return np.where(r > 1e-9, 1 / np.maximum(r, 1e-9), 0.0)


repulsion = COULOMB * inverse_distance(metal, metal)


@lru_cache(maxsize=None)
def spin_block(n):
    states = list(combinations(range(4), n))
    index = {s: i for i, s in enumerate(states)}
    occ = np.array([[float(j in s) for j in range(4)] for s in states])
    kinetic = np.zeros((len(states), len(states)))
    for s in states:
        for j in s:
            for i in ((j + 1) % 4, (j - 1) % 4):
                if i in s:
                    continue
                new = tuple(sorted([k for k in s if k != j] + [i]))
                between = sum(min(i, j) < k < max(i, j) for k in s)
                kinetic[index[new], index[s]] -= hop_cluster * (-1)**between
    return occ, kinetic


def solve(n_el, donor_charge, hole=np.zeros(4), zero=0.0):
    up, t_up = spin_block((n_el + 1) // 2)
    dn, t_dn = spin_block(n_el // 2)
    occ = (up[:, None, :] + dn[None, :, :]).reshape(-1, 4)
    double = (up[:, None, :] * dn[None, :, :]).sum(axis=2).ravel()
    ion = donor_charge * COULOMB * inverse_distance(metal, donors).sum(axis=1)
    diag = u_cluster * double - occ @ (ion + zero + hole)
    diag += 0.5 * np.einsum("si,ij,sj->s", occ, repulsion, occ)
    h = np.kron(t_up, np.eye(len(dn))) + np.kron(np.eye(len(up)), t_dn)
    e, v = np.linalg.eigh(h + np.diag(diag))
    return e, v, (v[:, 0]**2) @ occ


nodes, weights = np.polynomial.legendre.leggauss(40)
nodes, weights = (nodes + 1) / 2, weights / 2
switching = {}


def core_terms(name, n_el, zero=0.0):
    charge = n_el / 4
    site = cores[name][None, :]
    far = COULOMB * inverse_distance(site, metal)[0]
    own = np.array([k_cluster, 0, 0, 0]) if name == "metal" else np.zeros(4)
    w = far + own
    ion = charge * COULOMB * inverse_distance(site, donors).sum() + zero
    e0, v0, n0 = solve(n_el, charge, zero=zero)
    ef, vf, nf = solve(n_el, charge, w, zero)
    mu = (solve(n_el + 1, charge, zero=zero)[0][0]
          - solve(n_el - 1, charge, zero=zero)[0][0]) / 2
    valence, madelung = -own @ n0, ion - far @ n0
    gaps = []

    def induced(strength):
        e, _, n = solve(n_el, charge, strength * w, zero)
        gaps.append(e[1] - e[0])
        return w @ (n - n0)

    # Subdivision resolves density steps at crossings of the two lowest states.
    relax = float(quad_vec(induced, 0, 1, epsabs=1e-7, epsrel=1e-10)[0])
    smallest_gap = min(gaps)
    fixed = sum(g * induced(x) for x, g in zip(nodes, weights))
    line_weight = (vf[:, 0] @ v0[:, 0])**2
    switching[name, n_el] = (smallest_gap, abs(fixed - relax), line_weight)

    direct = ef[0] + ion - e0[0] + mu
    centroid = ((vf.T @ v0[:, 0])**2) @ ef + ion - e0[0]
    assert abs(centroid - valence - madelung) < 1e-8
    assert relax > 0
    small = 0.01 * w
    es, _, ns = solve(n_el, charge, small, zero)
    r_small = e0[0] - small @ n0 - es[0]
    assert abs(r_small / (0.5 * small @ (ns - n0)) - 1) < 0.03
    return np.array([mu, valence, madelung, -relax, direct])


cluster = {}
for name in cores:
    low, high = core_terms(name, 2), core_terms(name, 4)
    cluster[name] = high - low
    assert abs(cluster[name][:4].sum() - cluster[name][4]) < 1e-5
    moved = core_terms(name, 4, zero=3.0)
    assert abs(moved[4] - high[4]) < 1e-8
    assert abs(moved[0] - high[0] + 3.0) < 1e-8

# ---------- perovskite lattice potentials, in units of e^2/a -----------------
ETA = 0.8
cells = np.array(list(product(range(-8, 9), repeat=3)), float)


def lattice_phi(d):
    """Unit point-charge cubic lattice in a uniform background, self excluded.
    The omitted reciprocal-space part is below 1e-6 for this ETA."""
    d = np.asarray(d, float)
    d = d - np.round(d)
    r = np.linalg.norm(cells + d, axis=1)
    own = r < 1e-9
    r = r[~own]
    total = np.sum(erfc(ETA * r) / r) - np.pi / ETA**2
    return total - 2 * ETA / np.sqrt(np.pi) * own.any()


phi_self = lattice_phi([0, 0, 0])
phi_edge = lattice_phi([0.5, 0, 0])
phi_face = lattice_phi([0.5, 0.5, 0])
phi_body = lattice_phi([0.5, 0.5, 0.5])


def spectator_potentials(q_a, q_b, q_o):
    at_o = q_a * phi_face + q_b * phi_edge + q_o * (phi_self + 2 * phi_face)
    at_a = q_a * phi_self + q_b * phi_body + 3 * q_o * phi_face
    return at_o, at_a


corners = np.array(list(product((-0.5, 0.5), repeat=3)))
edges = np.array([p for p in product((-0.5, 0, 0.5), repeat=3)
                  if sum(x == 0 for x in p) == 1])
basis = np.vstack([np.zeros((1, 3)), corners, edges])
blocks = np.array(list(product(range(-15, 16), repeat=3)), float)


def finite_crystal(q_a, q_b, q_o, target):
    q = np.r_[q_a, np.full(8, q_b / 8), np.full(12, q_o / 4)]
    total = 0.0
    for position, charge in zip(basis, q):
        r = np.linalg.norm(blocks + position - target, axis=1)
        total += charge * np.sum(1 / r[r > 1e-9])
    second_moment = q @ np.sum(basis**2, axis=1)
    return total, -2 * np.pi / 3 * second_moment


patterns = {"La": (1, -1, 0), "share": (0, 1, -1 / 3), "formal": (2, 4, -2)}
for charges in patterns.values():
    v_o, v_a = spectator_potentials(*charges)
    f_o, offset = finite_crystal(*charges, np.array([0.5, 0.5, 0]))
    f_a, _ = finite_crystal(*charges, np.zeros(3))
    assert abs((f_o - f_a) - (v_o - v_a)) < 1e-3
    # Finite-crystal error in the common constant falls as inverse size squared.
    assert abs(f_a - v_a - offset) < 0.02
la_offset = finite_crystal(*patterns["La"], np.zeros(3))[1]

# Random A-site donors: remove the leading inverse-size error from two cells.
rng = np.random.default_rng(4)


def random_donor_mean(size):
    points = np.array(list(product(range(size), repeat=3)))
    table = np.array([lattice_phi(p / size) / size for p in points])
    difference = (points[:, None, :] - points[None, :, :]) % size
    index = difference @ np.array([size**2, size, 1])
    pair = table[index]
    count = len(points) // 16
    values = []
    for _ in range(400):
        occ = np.zeros(len(points))
        occ[rng.choice(len(points), count, replace=False)] = 1
        values.append((pair @ occ)[occ == 0].mean() - phi_body / 16)
    return 16 * np.mean(values)


random_mean = 2 * random_donor_mean(8) - random_donor_mean(4)
assert abs(random_mean / spectator_potentials(*patterns["La"])[1] - 1) < 0.05

# ---------- SrTiO3 example: rough material parameters ------------------------
a, t, t_weak, eps, temp = 3.905, 0.28, 0.035, 5.2, 300.0
x_low, x_high = 0.01, 0.05
dx = x_high - x_low
scale = COULOMB / a
k = (np.arange(60) + 0.5) * np.pi / 60
c = 1 - np.cos(k)
band = (2 * t * (c[:, None, None] + c[None, :, None])
        + 2 * t_weak * c[None, None, :]).ravel()


def mu_band(x, temperature):
    kt = KB * temperature
    return brentq(lambda m: 6 * expit((m - band) / kt).mean() - x, -1, 2)


def mu_parabola(x, temperature):
    kt = KB * temperature
    pref = 3 / (2 * np.pi**2 * t * np.sqrt(t_weak))

    def filling(m):
        top = np.sqrt(max(m, 0) + 40 * kt)
        return pref * quad(lambda s: 2 * s*s * expit((m - s*s) / kt),
                           0, top, limit=200)[0]
    return brentq(lambda m: filling(m) - x, -1, 2)


assert abs(mu_band(0.0005, 30) - mu_parabola(0.0005, 30)) < 2e-4
mu_low, mu_high = mu_band(x_low, temp), mu_band(x_high, temp)
dmu = mu_high - mu_low
dmu_cold = mu_band(x_high, 30) - mu_band(x_low, 30)
dmu_parabola = mu_parabola(x_high, temp) - mu_parabola(x_low, temp)


def lindhard(u):
    return 0.5 + (1 - u*u) / (4*u) * np.log(abs((1 + u) / (1 - u)))


lindhard_direct = 2 * dblquad(lambda z, p: p*p / (9 + 6*p*z),
                              0, 1, lambda p: -1, lambda p: 1)[0]
assert abs(lindhard_direct - lindhard(1.5)) < 1e-7
inverse_mass = 2 * a*a * (t*t*t_weak)**(1 / 3)


def carrier_screening(x):
    density = x / a**3
    kf = (np.pi**2 * density)**(1 / 3)
    dos = 3 * kf / (np.pi**2 * inverse_mass)
    kappa = np.sqrt(4 * np.pi * COULOMB * dos / eps)

    def energy(response):
        def f(q):
            s = kappa**2 * response(q / (2*kf))
            return s / (q*q + s)
        area = quad(f, 0, 2*kf, limit=200)[0]
        area += quad(f, 2*kf, np.inf, limit=200)[0]
        return COULOMB / (np.pi * eps) * area
    tf = energy(lambda u: 1.0)
    assert abs(tf - COULOMB * kappa / (2*eps)) < 1e-6
    optical = 2 * a*a * (2*t + t_weak) / 3
    plasmon = np.sqrt(4 * np.pi * COULOMB * density * optical / eps)
    return energy(lindhard), tf, kappa, plasmon


r_low, tf_low, kappa_low, plasmon_low = carrier_screening(x_low)
r_high, tf_high, kappa_high, plasmon_high = carrier_screening(x_high)
d_relax = r_high - r_low

la_o, la_a = scale * dx * np.array(spectator_potentials(*patterns["La"]))
assert la_o < 0 and la_a < 0 and abs(la_o - la_a) > 0.05
strain = 0.001
formal = scale * np.array(spectator_potentials(*patterns["formal"]))
strain_o, strain_a = formal * (1 / (1 + strain) - 1)
assert strain_o * strain_a < 0

# Free oxygen atom: direct Coulomb coupling of the 1s core and a 2p electron.
# Orbitals are frozen here. Their expansion lowers the potential change per added
# electron to about 13-18 eV, which leaves almost no net O shift from sharing.
atom = gto.M(atom="O 0 0 0", basis="cc-pvtz", spin=2, verbose=0)
mf = scf.ROHF(atom).run()
assert mf.converged
core, valence = mf.mo_coeff[:, 0], mf.mo_coeff[:, 2:5]
vj = scf.hf.get_jk(atom, np.outer(core, core))[0]
k_oxygen = HARTREE * np.trace(valence.T @ vj @ valence) / 3
inverse_r = atom.intor("int1e_rinv")
k_point = HARTREE * np.trace(valence.T @ inverse_r @ valence) / 3
assert abs(k_oxygen / k_point - 1) < 0.05
share = 0.10
moved_charge = share * dx
share_valence = -k_oxygen * moved_charge / 3
share_o, share_a = scale * moved_charge * np.array(
    spectator_potentials(*patterns["share"]))


def disorder_width(offset):
    r = a * np.linalg.norm(cells + offset, axis=1)
    potential = COULOMB * np.exp(-kappa_high * r) / (eps * r)
    return np.sqrt(x_high * (1 - x_high) * np.sum(potential**2))


width_o = disorder_width(np.array([0.5, 0, 0]))
width_a = disorder_width(np.array([0.5, 0.5, 0.5]))
u_round = 4.0
hartree_shift = 5 / 6 * u_round * dx

print("CLUSTER, 2 to 4 electrons; donor charge follows")
print(f"hopping, U, K: {hop_cluster:.1f}, {u_cluster:.1f}, {k_cluster:.1f} eV")
print("columns, lowest final state even if dark: dmu, K dq, dV, -dR, direct total (eV)")
for name, row in cluster.items():
    print(f"{name:10s}" + " ".join(f"{v:9.4f}" for v in row))
print("4 electrons: least gap (eV), 40-point error (eV), lowest-line weight")
for name in cores:
    gap, error, line = switching[name, 4]
    print(f"{name:10s}{gap:10.2e} {error:10.2e} {line:10.2e}")
print("SrTiO3 EXAMPLE, rough material parameters")
print(f"lattice constant: {a:.3f} angstrom")
print(f"strong, weak hopping: {t:.3f}, {t_weak:.3f} eV")
print(f"electronic dielectric constant: {eps:.1f}")
print(f"temperature: {temp:.0f} K; kT: {KB*temp:.4f} eV")
print(f"carriers per cell: {x_low:.2f} to {x_high:.2f}")
print(f"carrier densities: {x_low/a**3*1e24:.2e}, {x_high/a**3*1e24:.2e} cm^-3")
print(f"mu from band bottom, low/high: {mu_low:.4f}, {mu_high:.4f} eV")
print(f"filling part of dmu at 300 K: {dmu:.4f} eV")
print(f"same at 30 K: {dmu_cold:.4f} eV")
print(f"same, parabolic bands at 300 K: {dmu_parabola:.4f} eV")
print("LATTICE POTENTIALS, units e^2/a")
print(f"self, edge: {phi_self:.5f}, {phi_edge:.5f}")
print(f"face, body: {phi_face:.5f}, {phi_body:.5f}")
print(f"e^2/a: {scale:.4f} eV")
print(f"La random-donor mean at Sr per x: {random_mean:.4f} e^2/a")
print(f"La finite-crystal constant per x: {la_offset:.4f} e^2/a")
print(f"La Madelung shifts, even carriers, rigid host, O/Sr: {la_o:.4f}, {la_a:.4f} eV")
print(f"La O-minus-Sr difference, even carriers, rigid host: {la_o-la_a:.4f} eV")
print(f"formal site potentials, O/Sr: {formal[0]:.3f}, {formal[1]:.3f} eV")
print(f"strain {100*strain:.1f}%: O/Sr shifts {strain_o:.4f}, {strain_a:.4f} eV")
print("CARRIER SCREENING, zero-temperature isotropic estimate")
print(f"relaxation, low/high: {r_low:.4f}, {r_high:.4f} eV")
print(f"relaxation change, linear response: {d_relax:.4f} eV")
print(f"Thomas-Fermi relaxation: {tf_low:.4f}, {tf_high:.4f} eV")
print(f"Thomas-Fermi kappa: {kappa_low:.4f}, {kappa_high:.4f} angstrom^-1")
print(f"plasmon energy, low/high: {plasmon_low:.4f}, {plasmon_high:.4f} eV")
print(f"Nb threshold shift, filling minus dR: {dmu-d_relax:.4f} eV")
print(f"Nb centroid shift, filling only: {dmu:.4f} eV")
print("OTHER EFFECTS")
print(f"O 1s-2p coupling K, free atom ROHF: {k_oxygen:.3f} eV")
print(f"point-core value of K: {k_point:.3f} eV")
print(f"carrier share on O: {100*share:.0f}%")
print(f"O valence term from share, frozen orbitals: {share_valence:.4f} eV")
print(f"share Madelung terms, O/Sr: {share_o:.4f}, {share_a:.4f} eV")
print(f"share net O shift, frozen orbitals: {share_valence+share_o:.4f} eV")
print(f"share O-minus-Sr, frozen orbitals: {share_valence+share_o-share_a:.4f} eV")
print(f"Nb disorder widths, Thomas-Fermi screening, O/Sr: {width_o:.4f}, {width_a:.4f} eV")
print(f"on-site U: {u_round:.1f} eV; its bare mean-field part of dmu: {hartree_shift:.4f} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
CLUSTER, 2 to 4 electrons; donor charge follows
hopping, U, K: 2.0, 8.0, 12.0 eV
columns, lowest final state even if dark: dmu, K dq, dV, -dR, direct total (eV)
anion        3.3662    0.0000   -3.6209   -0.1253   -0.3800
spectator    3.3662    0.0000   -2.9285    0.0004    0.4381
metal        3.3662   -3.9610   -0.1551   -1.4164   -2.1662
4 electrons: least gap (eV), 40-point error (eV), lowest-line weight
anion       3.40e-11   4.74e-03   3.77e-32
spectator   1.69e-01   6.18e-15   1.00e+00
metal       4.40e-11   6.37e-03   8.78e-33
SrTiO3 EXAMPLE, rough material parameters
lattice constant: 3.905 angstrom
strong, weak hopping: 0.280, 0.035 eV
electronic dielectric constant: 5.2
temperature: 300 K; kT: 0.0259 eV
carriers per cell: 0.01 to 0.05
carrier densities: 1.68e+20, 8.40e+20 cm^-3
mu from band bottom, low/high: 0.0038, 0.0719 eV
filling part of dmu at 300 K: 0.0681 eV
same at 30 K: 0.0533 eV
same, parabolic bands at 300 K: 0.0735 eV
LATTICE POTENTIALS, units e^2/a
self, edge: -2.83730, -0.09593
face, body: -0.58252, -0.80194
e^2/a: 3.6875 eV
La random-donor mean at Sr per x: -1.9819 e^2/a
La finite-crystal constant per x: 1.5708 e^2/a
La Madelung shifts, even carriers, rigid host, O/Sr: -0.0718, -0.3002 eV
La O-minus-Sr difference, even carriers, rigid host: 0.2284 eV
formal site potentials, O/Sr: 23.806, -19.865 eV
strain 0.1%: O/Sr shifts -0.0238, 0.0198 eV
CARRIER SCREENING, zero-temperature isotropic estimate
relaxation, low/high: 0.2755, 0.4132 eV
relaxation change, linear response: 0.1377 eV
Thomas-Fermi relaxation: 0.7497, 0.9803 eV
Thomas-Fermi kappa: 0.5415, 0.7080 angstrom^-1
plasmon energy, low/high: 0.1880, 0.4204 eV
Nb threshold shift, filling minus dR: -0.0696 eV
Nb centroid shift, filling only: 0.0681 eV
OTHER EFFECTS
O 1s-2p coupling K, free atom ROHF: 30.072 eV
point-core value of K: 30.418 eV
carrier share on O: 10%
O valence term from share, frozen orbitals: -0.0401 eV
share Madelung terms, O/Sr: 0.0183, -0.0032 eV
share net O shift, frozen orbitals: -0.0218 eV
share O-minus-Sr, frozen orbitals: -0.0186 eV
Nb disorder widths, Thomas-Fermi screening, O/Sr: 0.1113, 0.0463 eV
on-site U: 4.0 eV; its bare mean-field part of dmu: 0.1333 eV
ALL CHECKS PASSED
```
